Notes: what exchange does to the Damon-Eshbach wave in a 30 nm film

The result under inspection. A film of thickness d is magnetised in its plane, and a spin wave runs in the plane with k ⟂ M. With ωH = γμ₀H₀, ωM = γμ₀Ms (SI, γ > 0), Damon-Eshbach theory gives

ω² = ωH(ωH + ωM) + (ωM²/4)(1 − exp(−2kd)).

For an angle θ between k and M, the surface wave requires tan θ > √(ωH/ωM). The assumption I want to drop is that exchange is absent. I keep the other premises: magnetostatic fields, no damping, no anisotropy.

1. Where the assumption enters

Take x along the film normal, |x| < d/2, M along +z and k > 0 along +y. Write the transverse magnetisation as (a(x), i b(x)) exp(i(ky − ωt)), with a and b real. I measure frequencies in units of ωM: w = ω/ωM, η = ωH/ωM. Exchange adds the field λ²∇²m, where λ² = 2Aex/(μ₀Ms²) and Aex is the exchange stiffness. The linearised Landau-Lifshitz equation with the dipole field is then

(Λ + 1 − λ²∂²)a − (k/2)(Ea + Sb) = w b
(Λ − λ²∂²)b + (k/2)(Sa + Eb) = w a

with Λ = η + λ²k². Here E integrates a profile over x′ with weight exp(−k|x − x′|), and S does so with the extra factor sgn(x − x′).

For λ = 0 the solution is a = e^(kx) + ρe^(−kx), b = e^(kx) − ρe^(−kx), with ρ = −e^(−kd)/(2η + 1 + 2w), and the Damon-Eshbach frequency follows. Since |ρ| < 1, a² + b² is larger on the face whose outward normal points along k × M.

The weak spot shows at k → 0. Without exchange, every thickness profile then has the same frequency, w₀² = η(η + 1), so even a weak dipole coupling is free to choose the profile. Exchange lifts this degeneracy. I therefore expand in k at fixed λ > 0, starting from the uniform profile. I assume unpinned faces: a′ = b′ = 0 at x = ±d/2.

2. The first correction

Uniform part. Averaging (k/2)E over a uniform profile gives

P = 1 − (1 − e^(−kd))/(kd).

Odd part. Acting on a uniform profile, (k/2)S gives e^(−kd/2) sinh kx. To leading order in kx this is s·x with s = k e^(−kd/2). I keep the exponential in s; this changes nothing through order k².

Put a = A + sα(x), b = B + sβ(x), where (η + 1)A = w₀B and ηB = w₀A. At first order in k the odd parts obey

(η + 1 − λ²∂²)α − xB = w₀β
(η − λ²∂²)β + xA = w₀α.

With κ² = (2η + 1)/λ² and

f(x) = x − sinh(κx)/(κ cosh(κd/2)),

the solution that satisfies the face conditions is

α = B f/(2η + 1), β = −A f/(2η + 1).

Feeding this back into the averaged equations needs the mean of x f over the thickness:

Γ = d²/12 − (1 − T)/κ², T = tanh(κd/2)/(κd/2).

Both averaged equations are lowered by the same amount δ = k² e^(−kd) Γ/(2η + 1), so

w² = (Λ + 1 − P − δ)(Λ + P − δ), correct through order k².

Subtracting the Damon-Eshbach expression leaves, at order k²,

Δ(w²) = λ²k² [ (2η + 1) + (1 − T)/(2η + 1) ].

The first term is what I would get by replacing ωH with ωH + ωMλ²k² in the old formula. The second is missed by that replacement: it comes from exchange reshaping the profile. Both are positive, so exchange raises the frequency at this order. For λ → 0 the correction vanishes, and the Damon-Eshbach coefficient of k² returns.

3. What happens to the face and the angle

The profile changes more drastically than the frequency. From the solution above, Aα + Bβ = 0, so a² + b² has no odd part at first order in k. The out-of-plane component is larger on the k × M face, the in-plane component on the opposite one. The simple rule "the wave sits on the k × M face" is therefore lost at this order.

The critical angle leaves a trace. For oblique k the uniform profile gives w² = (Λ + 1 − P)(Λ + P sin²θ) at first order in k, since coupling to other profiles enters at k². With P ≈ kd/2, the term linear in k is

(kd/2)[(η + 1) sin²θ − η].

It changes sign at tan²θ = η, which is the Damon-Eshbach critical angle. Exchange does not move this sign change, because λ²k² enters one order later. With exchange, then, the angle marks where the initial slope of the nearly uniform mode turns from negative to positive.

4. Size in the Brillouin setting

I take a model permalloy film with d = 30 nm and μ₀H₀ = 0.05 T. Its assumed parameters are μ₀Ms = 1 T, Aex = 1.3 × 10⁻¹¹ J/m and g = 2, with γ = gμB/ħ. They give λ = 5.72 nm and a critical angle of 12.6°.

In backscattering at incidence angle φ the in-plane wavevector of the light reverses, so k = 4π sin φ/λL. For λL = 532 nm and φ = 30°, k = 11.8 µm⁻¹ and kd = 0.354.

To judge the expansion I also diagonalise the full pair of equations in twelve cosine profiles, cos(nπ(x/d + 1/2)) with n = 0 to 11, which satisfy the face conditions. The Damon-Eshbach frequency is ω/2π = 11.9 GHz. The upward shifts from it are:

- ωH replaced by ωH + ωMλ²k²: 0.165 GHz
- bare k² term Δ(w²): 0.251 GHz
- product formula with P and δ: 0.184 GHz
- diagonalisation: 0.188 GHz

The replacement falls short of the diagonalisation and the bare k² term overshoots it. The product formula reproduces the diagonalised shift to within one part in twenty, so here it pays to keep P and the exponential in δ.

For this model film, dropping the no-exchange assumption raises the frequency by 1.59 %. The formula for ω survives with that correction; the face rule needs to be rederived with exchange included.